# Oxygen capture time of precipitates in silicon, with and without growth: a numerical check

```python
"""Capture of dissolved oxygen by spherical precipitates.

Result under test: at fixed precipitate radius r and density N, the mean
excess oxygen decays with rate 4*pi*D*r*N, so its 1/e time is
tau = 1/(4*pi*D*r*N). Growth of the precipitates shortens that time.
D: oxygen diffusivity; R: radius of the cell that feeds one precipitate;
s0: initial excess concentration; omega: precipitate volume per captured
oxygen atom; growth_number: 3*omega*s0/(4*pi*N*r^3).
Lengths are in angstrom, energies in eV, times in seconds. The numerical
cell uses r as unit of length and r^2/D as unit of time.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Model parameters
radius = 500.0
density = 1.0e-15
prefactor = 1.0e15
activation = 2.5
temperature = 1300.0
excess0 = 5.0e-7
oxide_unit_volume = 45.0
omega = oxide_unit_volume / 2
boltzmann = constants.k / constants.e
day = constants.day


def diffusivity(temp, energy=activation):
    return prefactor * np.exp(-energy / (boltzmann * temp))


def capture_time(temp, energy=activation):
    return 1 / (4 * np.pi * diffusivity(temp, energy) * radius * density)


D = diffusivity(temperature)
tau = capture_time(temperature)
cell_radius = (3 / (4 * np.pi * density)) ** (1 / 3)
outer = cell_radius / radius
eps = 1 / outer


def shell_grid(inner, xi):
    """Finite volumes between inner and outer, per unit solid angle."""
    faces = inner * (outer / inner) ** xi
    centers = np.sqrt(faces[1:] * faces[:-1])
    nodes = np.concatenate(([inner], centers))
    middle = (nodes[1:] + nodes[:-1]) / 2
    conductance = middle**2 / np.diff(nodes)
    volumes = np.diff(faces**3) / 3
    return faces, volumes, conductance


def cell_modes(surface_resistance=0.0):
    """Decay rates and their shares of an initially uniform excess."""
    _, vol, cond = shell_grid(1.0, np.linspace(0, 1, 401))
    cond = cond.copy()
    cond[0] = 1 / (1 / cond[0] + surface_resistance)
    diagonal = (cond + np.append(cond[1:], 0)) / vol
    off = -cond[1:] / np.sqrt(vol[1:] * vol[:-1])
    rates, vectors = eigh_tridiagonal(diagonal, off)
    shares = (np.sqrt(vol) @ vectors) ** 2 / vol.sum()
    return rates * D / radius**2, shares


# Fixed radius: diffusion in the cell against the simple capture rate
rates, shares = cell_modes()
rate_ratio = rates[0] * tau
assert abs(rate_ratio - 1) < 0.02
assert abs(rate_ratio - (1 + 9 * eps / 5)) < 5e-4
x = brentq(lambda z: (1 - eps) * np.sin(z) - z * np.cos(z), 0.01, 1.5)
root_rate = D * (x / (cell_radius - radius)) ** 2
assert abs(rates[0] / root_rate - 1) < 1e-3
cell_time = brentq(
    lambda t: shares @ np.exp(-rates * t) - np.exp(-1), 0.5 * tau, 2 * tau)
assert abs(cell_time / tau - 1) < 0.02
assert shares[0] > 0.99 and rates[1] > 100 * rates[0]

# A surface whose resistance equals the diffusion resistance
slow_rates, _ = cell_modes(surface_resistance=1.0)
slow_ratio = slow_rates[0] * tau
assert abs(slow_ratio - 1 / 2) < 0.005


# Growing precipitates: closed form for the 1/e time in units of tau
def growth_time(g):
    b = (1 + g) ** (1 / 3)
    y_end = (1 + g * (1 - np.exp(-1))) ** (1 / 3)

    def primitive(y):
        return (-np.log(b - y) + np.log(y * y + b * y + b * b) / 2
                - np.sqrt(3) * np.arctan((2 * y + b) / (np.sqrt(3) * b))) / b
    return primitive(y_end) - primitive(1.0), y_end, b


growth_number = 3 * omega * excess0 / (4 * np.pi * density * radius**3)
growth_ratio, size_e, size_final = growth_time(growth_number)
small = 1e-3
assert abs(growth_time(small)[0] - (1 - small / (3 * np.e))) < 1e-6


# Coupled laws for excess and radius, without using conservation
def coupled(t, state):
    u, size = state
    size_rate = omega * excess0 * D * u / (radius**2 * size) * tau
    return [-size * u, size_rate]


def reached(t, state):
    return state[0] - np.exp(-1)


reached.terminal = True
sol = solve_ivp(coupled, (0, 2), [1.0, 1.0], events=reached,
                rtol=1e-10, atol=1e-12)
assert len(sol.t_events[0]) == 1
assert abs(sol.t_events[0][0] / growth_ratio - 1) < 1e-6
assert abs(sol.y_events[0][0][1] / size_e - 1) < 1e-6

# Full diffusion in the cell with a moving precipitate surface
xi = np.linspace(0, 1, 121)
_, start_volumes, _ = shell_grid(1.0, xi)
start_total = start_volumes.sum()


def moving_cell(t, state):
    amount, size = state[:-1], state[-1]
    faces, vol, cond = shell_grid(size, xi)
    u = amount / vol
    inward = cond * np.diff(np.concatenate(([0.0], u)))
    size_rate = omega * excess0 * inward[0] / size**2
    face_speed = (1 - xi) * faces / size * size_rate
    face_u = np.concatenate(([0.0], (u[1:] + u[:-1]) / 2, [u[-1]]))
    swept = face_u * faces**2 * face_speed
    change = np.append(inward[1:], 0) - inward + np.diff(swept)
    return np.append(change, size_rate)


def depleted(t, state):
    return state[:-1].sum() / start_total - np.exp(-1)


depleted.terminal = True
unit_time = radius**2 / D
full = solve_ivp(moving_cell, (0, 2 * tau / unit_time),
                 np.append(start_volumes, 1.0), method="BDF",
                 events=depleted, rtol=1e-6,
                 atol=np.append(1e-8 * start_volumes, 1e-8))
assert len(full.t_events[0]) == 1
full_time = full.t_events[0][0] * unit_time
full_size = full.y_events[0][0][-1]
assert abs(full_time / (growth_ratio * tau) - 1) < 0.05
assert abs(full_size / size_e - 1) < 0.01

print("INPUTS")
print(f"precipitate radius r = {radius:.0f} angstrom")
print(f"precipitate density N = {density:.1e} angstrom^-3")
print(f"diffusion prefactor D0 = {prefactor:.1e} angstrom^2/s")
print(f"activation energy E = {activation:.2f} eV")
print(f"temperature = {temperature:.0f} K")
print(f"initial excess s0 = {excess0:.1e} angstrom^-3")
print(f"volume per SiO2 unit = {oxide_unit_volume:.1f} angstrom^3")
print(f"volume per captured O, omega = {omega:.1f} angstrom^3")
print("FIXED RADIUS")
print(f"thermal energy kT = {boltzmann * temperature:.5f} eV")
print(f"E/kT = {activation / (boltzmann * temperature):.3f}")
print(f"diffusivity D = {D:.4e} angstrom^2/s")
print(f"capture rate 4 pi D r N = {1 / tau:.4e} s^-1")
print(f"capture time tau = {tau:.4e} s = {tau / day:.2f} days")
for temp in (1200.0, 1400.0):
    print(f"D at {temp:.0f} K = {diffusivity(temp):.3e} angstrom^2/s")
    value = capture_time(temp)
    print(f"tau at {temp:.0f} K = {value:.3e} s = {value / day:.2f} days")
factor = capture_time(temperature, activation + 0.1) / tau
print(f"factor in tau for E higher by 0.1 eV = {factor:.3f}")
print("CHECK IN A FINITE CELL")
print(f"cell radius R = {cell_radius:.0f} angstrom")
print(f"r/R = {eps:.5f}")
print(f"slowest cell rate / simple rate = {rate_ratio:.5f}")
print(f"expansion 1 + 9r/(5R) = {1 + 9 * eps / 5:.5f}")
print(f"second cell rate / slowest cell rate = {rates[1] / rates[0]:.0f}")
print(f"share of slowest mode at start = {shares[0]:.5f}")
print(f"1/e time in cell, uniform start = {cell_time:.4e} s")
print(f"rate ratio when D/(kappa r) = 1: {slow_ratio:.4f}")
print("GROWING PRECIPITATES")
print(f"omega s0 = {omega * excess0:.3e}")
print(f"growth number g = {growth_number:.3f}")
print(f"b = (1+g)^(1/3) = {size_final:.4f}")
print(f"radius ratio y at 1/e = {size_e:.4f}")
print(f"radius at 1/e = {size_e * radius:.0f} angstrom")
print(f"radius after full capture = {size_final * radius:.0f} angstrom")
print(f"1/e time with growth / tau = {growth_ratio:.4f}")
grown = growth_ratio * tau
print(f"1/e time with growth = {grown:.4e} s = {grown / day:.2f} days")
print(f"1/e time, full moving-surface diffusion = {full_time:.4e} s")
print(f"full diffusion time / closed form = {full_time / grown:.4f}")
print("all good")
```

Output:

```
INPUTS
precipitate radius r = 500 angstrom
precipitate density N = 1.0e-15 angstrom^-3
diffusion prefactor D0 = 1.0e+15 angstrom^2/s
activation energy E = 2.50 eV
temperature = 1300 K
initial excess s0 = 5.0e-07 angstrom^-3
volume per SiO2 unit = 45.0 angstrom^3
volume per captured O, omega = 22.5 angstrom^3
FIXED RADIUS
thermal energy kT = 0.11203 eV
E/kT = 22.316
diffusivity D = 2.0329e+05 angstrom^2/s
capture rate 4 pi D r N = 1.2773e-06 s^-1
capture time tau = 7.8289e+05 s = 9.06 days
D at 1200 K = 3.166e+04 angstrom^2/s
tau at 1200 K = 5.028e+06 s = 58.19 days
D at 1400 K = 1.001e+06 angstrom^2/s
tau at 1400 K = 1.590e+05 s = 1.84 days
factor in tau for E higher by 0.1 eV = 2.442
CHECK IN A FINITE CELL
cell radius R = 62035 angstrom
r/R = 0.00806
slowest cell rate / simple rate = 1.01472
expansion 1 + 9r/(5R) = 1.01451
second cell rate / slowest cell rate = 837
share of slowest mode at start = 0.99996
1/e time in cell, uniform start = 7.7151e+05 s
rate ratio when D/(kappa r) = 1: 0.5037
GROWING PRECIPITATES
omega s0 = 1.125e-05
growth number g = 21.486
b = (1+g)^(1/3) = 2.8225
radius ratio y at 1/e = 2.4431
radius at 1/e = 1222 angstrom
radius after full capture = 1411 angstrom
1/e time with growth / tau = 0.5175
1/e time with growth = 4.0514e+05 s = 4.69 days
1/e time, full moving-surface diffusion = 3.9365e+05 s
full diffusion time / closed form = 0.9716
all good
```
